# Diffusion limit of the energy master equation for small collisional steps: verification in Python

```python
"""
Result under test: for small collisional steps the energy master equation becomes
  dg/dt = -d(A g)/dE + d2(D g)/dE2,   A = D d(ln f)/dE + dD/dE.
g: energy distribution; f: equilibrium distribution; A: mean energy change per time;
D: half the mean squared energy change per time; alpha: mean downward step.
Downward rate density: nominal_rate/(2 alpha) exp(-step/alpha), with alpha taken
at the upper energy. Upward rates follow from detailed balance. Energies are in eV.
The example uses rough values for silane diluted in hydrogen.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal

NODES, WEIGHTS = np.polynomial.legendre.leggauss(240)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def step_grid(mean_step):
    length = 40.0 * mean_step
    return 0.5 * length * (NODES + 1), 0.5 * length * WEIGHTS


def jump_moments(energy, log_f, alpha, rate=1.0):
    """Drift, diffusion coefficient and total rate by direct quadrature."""
    x, w = step_grid(alpha(energy))
    down = rate / (2 * alpha(energy)) * np.exp(-x / alpha(energy))
    upper = energy + x
    up = rate / (2 * alpha(upper)) * np.exp(
        -x / alpha(upper) + log_f(upper) - log_f(energy))
    return (np.sum(w * x * (up - down)),
            0.5 * np.sum(w * x**2 * (up + down)), np.sum(w * (up + down)))


def drift_parts(energy, log_f, alpha, rate=1.0):
    """The two terms of the derived drift."""
    h = 1e-5
    slope = (log_f(energy + h) - log_f(energy - h)) / (2 * h)
    h = 1e-4
    d_slope = (jump_moments(energy + h, log_f, alpha, rate)[1]
               - jump_moments(energy - h, log_f, alpha, rate)[1]) / (2 * h)
    return jump_moments(energy, log_f, alpha, rate)[1] * slope, d_slope


def fourth_moment(midpoint, reference, log_f, alpha):
    """Fourth step moment of the symmetric kernel at a fixed midpoint."""
    x, w = step_grid(alpha(midpoint))
    upper = midpoint + x / 2
    kernel = np.exp(log_f(upper) - log_f(reference) - x / alpha(upper))
    return 2 * np.sum(w * x**4 * kernel / (2 * alpha(upper)))


def jump_matrix(energies, log_f, alpha, rate=1.0):
    """Symmetrized transition matrix, total exit rates, D and sqrt(f)."""
    width = energies[1] - energies[0]
    gap = np.abs(energies[:, None] - energies[None, :])
    upper = np.maximum(energies[:, None], energies[None, :])
    mean_step = alpha(upper)
    logs = log_f(energies)
    exponent = (-gap / mean_step + log_f(upper)
                - 0.5 * (logs[:, None] + logs[None, :]))
    matrix = width * rate / (2 * mean_step) * np.exp(exponent)
    np.fill_diagonal(matrix, 0.0)
    root = np.exp(0.5 * logs)
    exits = matrix @ root / root
    diffusion = 0.5 * (matrix * gap**2) @ root / root
    return matrix, exits, diffusion, root


def jump_escape(data, count, sink=0.0):
    """Inverse mean passage time, starting from equilibrium."""
    matrix, exits, _, root = data
    system = np.diag(exits[:count] + sink) - matrix[:count, :count]
    solution = np.linalg.solve(system, root[:count])
    return np.sum(root[:count]**2) / np.dot(root[:count], solution)


def diffusion_escape(data, count, width):
    """Inverse mean passage time from the diffusion integral."""
    density = data[3][:count]**2
    density = density / (np.sum(density) * width)
    cumulative = (np.cumsum(density) - density / 2) * width
    return 1 / np.sum(width * cumulative**2 / (data[2][:count] * density))


# Equivalence of the drift-diffusion form and the equilibrium-flux form.
e = sp.symbols("e", positive=True)
f_s, g_s, d_s = [sp.Function(name)(e) for name in ("f", "g", "d")]
drift_s = d_s * sp.diff(f_s, e) / f_s + sp.diff(d_s, e)
difference = (-sp.diff(drift_s * g_s, e) + sp.diff(d_s * g_s, e, 2)
              - sp.diff(d_s * f_s * sp.diff(g_s / f_s, e), e))
assert sp.simplify(difference) == 0

# Rough molecular and gas data.
temperature, pressure_torr = 1000.0, 1.0
thermal = const.k * temperature / const.e
quanta = [0.270] * 4 + [0.120] * 2 + [0.113] * 3
zero_point = sum(quanta) / 2
shift = 0.9 * zero_point
threshold = 2.5


def log_f_silane(energy):
    return 8 * np.log(energy + shift) - energy / thermal


# Drift formula, its leading error and the role of dD/dE.
test_energy = 1.5
relative_errors, error_ratios, omission_errors = [], [], []
for scale in (0.004, 0.002):
    alpha_test = lambda energy, s=scale: s * (1 + energy)
    direct = jump_moments(test_energy, log_f_silane, alpha_test)[0]
    first, second = drift_parts(test_energy, log_f_silane, alpha_test)
    h = 0.02
    m4 = [fourth_moment(test_energy + n * h, test_energy,
                        log_f_silane, alpha_test) for n in (-2, -1, 1, 2)]
    third_derivative = (m4[3] - 2 * m4[2] + 2 * m4[1] - m4[0]) / (2 * h**3)
    error = direct - first - second
    relative_errors.append(abs(error / direct))
    error_ratios.append(error / (-third_derivative / 24))
    omission_errors.append(abs((direct - first) / direct))
order = math.log2(relative_errors[0] / relative_errors[1])
assert 1.8 < order < 2.1
assert all(abs(ratio - 1) < 0.05 for ratio in error_ratios)
assert all(o > 4 * r for o, r in zip(omission_errors, relative_errors))

# Smoothness of f on the scale of one step is necessary.
ripple_errors = []
for length in (0.1, 0.01):
    log_ripple = lambda energy, q=length: (
        -9 * energy + np.log(1 + 0.5 * np.sin(energy / q)))
    constant_step = lambda energy: 0.01 + 0 * energy
    points = np.linspace(1, 1 + 2 * np.pi * length, 25)
    direct = np.array([jump_moments(p, log_ripple, constant_step)[0]
                       for p in points])
    derived = np.array([sum(drift_parts(p, log_ripple, constant_step))
                        for p in points])
    ripple_errors.append(np.max(abs(direct - derived)) / np.max(abs(direct)))
assert ripple_errors[0] < 0.05 and ripple_errors[1] > 0.3

# Evolution of a hot distribution by both equations.
width = 0.0025
energies = (np.arange(1200) + 0.5) * width
start = np.exp(-0.5 * ((energies - 1.5) / 0.15)**2)
start /= np.sum(start) * width
evolution_errors, mean_energies = [], []
for scale in (0.010, 0.005):
    alpha_test = lambda energy, s=scale: s * (1 + 0.2 * energy)
    matrix, exits, diffusion, root = jump_matrix(
        energies, log_f_silane, alpha_test)
    duration = 0.025 / scale**2
    values, vectors = eigh(matrix - np.diag(exits))
    jump_final = root * (vectors @ (np.exp(values * duration)
                                    * (vectors.T @ (start / root))))
    coupling = np.sqrt(diffusion[:-1] * diffusion[1:]) / width**2
    diagonal = np.zeros(len(energies))
    diagonal[:-1] -= coupling * root[1:] / root[:-1]
    diagonal[1:] -= coupling * root[:-1] / root[1:]
    values, vectors = eigh_tridiagonal(diagonal, coupling)
    diffusion_final = root * (vectors @ (np.exp(values * duration)
                                         * (vectors.T @ (start / root))))
    evolution_errors.append(np.sum(abs(jump_final - diffusion_final)) * width)
    mean_energies.append((np.sum(energies * jump_final) * width,
                          np.sum(energies * diffusion_final) * width))
evolution_ratio = evolution_errors[0] / evolution_errors[1]
assert evolution_errors[0] < 0.1 and 2.9 < evolution_ratio < 4.6

# First-order threshold error for an exponential equilibrium distribution.
edge_results = []
edge_width, edge_count, gamma = 0.002, 800, 10.0
edge_energies = (np.arange(edge_count + 175) + 0.5) * edge_width
for mean_step in (0.02, 0.01):
    data = jump_matrix(edge_energies, lambda energy: -gamma * energy,
                       lambda energy, a=mean_step: a + 0 * energy)
    ratio = (diffusion_escape(data, edge_count, edge_width)
             / jump_escape(data, edge_count))
    y = gamma * mean_step
    assert abs(ratio - (1 + y + y**2)) < 0.004
    edge_results.append((y, ratio, 1 + y + y**2))

# Silane example.
diameter_nm, silane_mass, hydrogen_mass = 0.35, 32.1, 2.0
reduced_mass = (silane_mass * hydrogen_mass / (silane_mass + hydrogen_mass)
                * const.atomic_mass)
gas_density = pressure_torr * const.torr / (const.k * temperature)
speed = math.sqrt(8 * const.k * temperature / (math.pi * reduced_mass))
collision_rate = gas_density * math.pi * (diameter_nm * 1e-9)**2 * speed
alpha_gas = lambda energy: 0.010 + 0.002 * energy
example = []
for energy in (1.0, threshold):
    direct, diff, total = jump_moments(
        energy, log_f_silane, alpha_gas, collision_rate)
    first, second = drift_parts(energy, log_f_silane, alpha_gas, collision_rate)
    assert abs((first + second) / direct - 1) < 0.03
    example.append((energy, diff, first, second, direct, total))

inside = round(threshold / width)
data = jump_matrix(energies, log_f_silane, alpha_gas, collision_rate)
k_jump = jump_escape(data, inside)
k_diffusion = diffusion_escape(data, inside, width)
local_gamma = 1 / thermal - 8 / (threshold + shift)
local_y = local_gamma * alpha_gas(threshold)
edge_estimate = 1 + local_y + local_y**2
assert abs(k_diffusion / k_jump - edge_estimate) < 0.02

# Smooth density of states against a direct count of harmonic levels.
density_factor = 1 / (math.factorial(8) * math.prod(quanta))
smooth_density = lambda energy: density_factor * (energy + shift)**8
grain = 0.001
counts = np.zeros(2701)
counts[0] = 1
for quantum in quanta:
    spacing = round(quantum / grain)
    for index in range(spacing, len(counts)):
        counts[index] += counts[index - spacing]
partition = math.prod(1 / (1 - math.exp(-q / thermal)) for q in quanta)
count_energies = np.arange(len(counts)) * grain
assert abs(np.sum(counts * np.exp(-count_energies / thermal))
           / partition - 1) < 1e-5
smooth_partition = quad(lambda energy: smooth_density(energy)
                        * math.exp(-energy / thermal), 0, 5)[0]
density_ratio = np.sum(counts[2300:2700]) / quad(smooth_density, 2.3, 2.7)[0]
assert 0.8 < density_ratio < 1.3
population_factor = density_ratio * smooth_partition / partition

# Finite reaction time above threshold, with one open channel.
planck_ev = const.h / const.e
channel_rate = 1 / (planck_ev * smooth_density(threshold))
sink = np.where(energies > threshold,
                1 / (planck_ev * smooth_density(energies)), 0.0)
lifetime_factor = jump_escape(data, len(energies), sink) / k_jump
assert 0.5 < lifetime_factor < 1

# Upper estimate for three fully active classical rotations.
rotation_integral = quad(
    lambda u: 2 * u**2 * smooth_density(threshold - u**2),
    0, math.sqrt(threshold))[0]
rotation_factor = rotation_integral / (
    smooth_density(threshold) * math.gamma(1.5) * thermal**1.5)
rotation_closed = (((threshold + shift) / thermal)**1.5
                   * math.gamma(9) / math.gamma(10.5))
assert abs(rotation_factor / rotation_closed - 1) < 1e-3

show("Drift test, relative error, larger steps", relative_errors[0])
show("Drift test, relative error, halved steps", relative_errors[1])
show("Drift test, observed error order", order)
show("Error / fourth-moment prediction, halved steps", error_ratios[1])
show("Error if dD/dE is omitted, halved steps", omission_errors[1])
show("Drift error, ripple length 10 steps", ripple_errors[0])
show("Drift error, ripple length 1 step", ripple_errors[1])
show("Evolution L1 difference, larger steps", evolution_errors[0])
show("Evolution L1 difference, halved steps", evolution_errors[1])
show("Final mean energy, jumps, larger steps", mean_energies[0][0], "eV", 6)
show("Final mean energy, diffusion, larger steps", mean_energies[0][1], "eV", 6)
for y, ratio, prediction in edge_results:
    print(f"Edge test y={y:.2f}: ratio {ratio:.5f}, predicted {prediction:.5f}")
show("Temperature", temperature, "K")
show("Pressure", pressure_torr, "Torr")
show("Thermal energy", thermal, "eV")
print("Vibrational quanta:", ", ".join(f"{q:.3f}" for q in quanta), "eV")
show("Zero-point energy", zero_point, "eV")
show("Density-of-states energy shift", shift, "eV")
show("Threshold", threshold, "eV")
show("Collision diameter", diameter_nm, "nm")
show("Silane mass", silane_mass, "u")
show("Hydrogen molecule mass", hydrogen_mass, "u")
show("Mean relative speed", speed, "m/s")
show("Nominal collision frequency", collision_rate, "1/s")
for energy, diff, first, second, direct, total in example:
    print(f"At E = {energy:.1f} eV:")
    show("  Mean downward step", alpha_gas(energy), "eV")
    show("  D", diff, "eV^2/s")
    show("  D d(ln f)/dE", first, "eV/s")
    show("  dD/dE", second, "eV/s")
    show("  Derived drift", first + second, "eV/s")
    show("  Direct drift", direct, "eV/s")
    show("  Total / nominal collision rate", total / collision_rate)
show("-d(ln f)/dE at threshold", local_gamma, "1/eV")
show("Decomposition rate, diffusion", k_diffusion, "1/s")
show("Decomposition rate, jumps", k_jump, "1/s")
show("Diffusion / jump rate", k_diffusion / k_jump)
show("Local estimate 1+y+y^2", edge_estimate)
show("Counted / smooth density near threshold", density_ratio)
show("Population correction from level count", population_factor)
show("One-channel reaction rate at threshold", channel_rate, "1/s")
show("Rate factor from finite reaction time", lifetime_factor)
show("Upper estimate of rotational factor", rotation_factor)
print("finished without a failed check")
```

It prints:

```
Drift test, relative error, larger steps: 0.0030791
Drift test, relative error, halved steps: 0.00076968
Drift test, observed error order: 2.0002
Error / fourth-moment prediction, halved steps: 0.99786
Error if dD/dE is omitted, halved steps: 0.10622
Drift error, ripple length 10 steps: 0.022387
Drift error, ripple length 1 step: 0.97342
Evolution L1 difference, larger steps: 0.0079247
Evolution L1 difference, halved steps: 0.0020663
Final mean energy, jumps, larger steps: 1.23312 eV
Final mean energy, diffusion, larger steps: 1.23139 eV
Edge test y=0.20: ratio 1.24025, predicted 1.24000
Edge test y=0.10: ratio 1.11041, predicted 1.11000
Temperature: 1000 K
Pressure: 1 Torr
Thermal energy: 0.086173 eV
Vibrational quanta: 0.270, 0.270, 0.270, 0.270, 0.120, 0.120, 0.113, 0.113, 0.113 eV
Zero-point energy: 0.8295 eV
Density-of-states energy shift: 0.74655 eV
Threshold: 2.5 eV
Collision diameter: 0.35 nm
Silane mass: 32.1 u
Hydrogen molecule mass: 2 u
Mean relative speed: 3353.5 m/s
Nominal collision frequency: 1.2462e+07 1/s
At E = 1.0 eV:
  Mean downward step: 0.012 eV
  D: 1610.4 eV^2/s
  D d(ln f)/dE: -11312 eV/s
  dD/dE: 447.14 eV/s
  Derived drift: -10864 eV/s
  Direct drift: -10818 eV/s
  Total / nominal collision rate: 0.9617
At E = 2.5 eV:
  Mean downward step: 0.015 eV
  D: 2367.6 eV^2/s
  D d(ln f)/dE: -21641 eV/s
  dD/dE: 555.29 eV/s
  Derived drift: -21086 eV/s
  Direct drift: -20791 eV/s
  Total / nominal collision rate: 0.94024
-d(ln f)/dE at threshold: 9.1404 1/eV
Decomposition rate, diffusion: 0.0021144 1/s
Decomposition rate, jumps: 0.0018408 1/s
Diffusion / jump rate: 1.1486
Local estimate 1+y+y^2: 1.1559
Counted / smooth density near threshold: 1.1326
Population correction from level count: 1.4351
One-channel reaction rate at threshold: 8.7227e+07 1/s
Rate factor from finite reaction time: 0.99181
Upper estimate of rotational factor: 8.2273
finished without a failed check
```
